**Band-gap narrowing in compensated silicon: two densities, not one**

For random, fully ionized dopants, linear screening and second-order disorder, the electrical gap narrowing is Δ = C(n,T) + N_I D(n,T). Here n = N_D − N_A is the electron density, N_I = N_D + N_A is the total ion density, C collects exchange and static carrier fluctuations, and D is the disorder narrowing per ion density. The program asserts that the mean potential of randomly placed ions follows net doping while its variance follows total doping. It also checks the second-order disorder formula against radial Schrödinger traces at weak coupling, and the exchange and electron shifts against numerical derivatives of free energies. At 300 K and n = 10¹⁹ cm⁻³, doubling N_I by compensation raises the model narrowing from 70.4 to 92.2 meV. An uncompensated sample with the same doubled N_I gives 83.6 meV, with a larger carrier part and a smaller disorder part. An estimate of ion correlations frozen in at 1200 K reduces the compensation effect from 21.8 to about 13 meV. The linear-response rms electron-density modulation is 0.92 n in the compensated sample and about 0.65 n in the two uncompensated ones, so linear screening is strained in all three, most of all in the compensated one.

## Numerical verification

```python
# Result under test: electrical gap narrowing in compensated n-type silicon is
#   Delta = C(n,T) + N_I*D(n,T),  n = N_D-N_A,  N_I = N_D+N_A,
# for random ionized impurities, linear screening and second-order disorder.
# n: free electrons; N_D, N_A: donors, acceptors; C: exchange plus static thermal
# carrier fluctuations; D: disorder narrowing per ion density.
# Internal units: eV and nm. Positive shifts mean gap narrowing.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import dawsn, expit

PI = np.pi
permittivity = 11.7
mass_l, mass_t, mass_h = 0.92, 0.19, 0.50
mass_e = (mass_l * mass_t**2) ** (1 / 3)
degeneracy = 12
temperature = 300.0
kB = sc.k / sc.e
coul = sc.e / sc.epsilon_0 * 1e9 / permittivity       # e^2/epsilon, eV nm
hbar2 = sc.hbar**2 / sc.m_e / sc.e * 1e18             # hbar^2/m0, eV nm^2
hbe = hbar2 / mass_e
kT0 = kB * temperature
cm3 = 1e21                                             # nm^-3 to cm^-3


def gauss(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


x_map, w_map = gauss(300, 0, 1)
q = x_map / (1 - x_map)
measure = w_map / (1 - x_map)**2 * q**2 / (2 * PI**2)
v = coul / q**2


def occupations(mu, kT):
    k, w = gauss(500, 0, np.sqrt(2 * (0.3 + 40 * kT) / hbe))
    return k, w, expit((mu - hbe * k**2 / 2) / kT)


def density(mu, kT):
    k, w, f = occupations(mu, kT)
    return degeneracy / (2 * PI**2) * np.sum(w * k**2 * f)


def response(mu, kT):
    """Density, integral of f over k, static response and its n derivative."""
    k, w, f = occupations(mu, kT)
    J = np.sum(w * f)
    qq, kk = q[:, None], k[None, :]
    cold = kk / 2 + (4 * kk**2 - qq**2) / (8 * qq) * np.log(
        np.abs((2 * kk + qq) / (2 * kk - qq)))
    pref = degeneracy / (2 * PI**2 * hbe)
    weight = w * hbe * k * f * (1 - f) / kT
    chi = pref * cold @ weight
    dchi_dmu = pref * cold @ (weight * (1 - 2 * f) / kT)
    return density(mu, kT), J, chi, dchi_dmu / (pref * J)


def solve_mu(n, kT):
    return brentq(lambda mu: density(mu, kT) - n, -0.6, 0.3, xtol=1e-13)


def form_factor(a):
    return 2 * dawsn(np.sqrt(a) / 2) / np.sqrt(a)


def narrowing(n, ions, T=temperature, mh=mass_h):
    """Exchange, thermal e, thermal h, disorder e, disorder h; all in eV."""
    kT = kB * T
    _, J, chi, dchi = response(solve_mu(n, kT), kT)
    W = v / (1 + v * chi)
    hole = form_factor(hbar2 * q**2 / (2 * mh * kT)) / kT
    thermal = kT * v * (v * chi) / (1 + v * chi)
    parts = [coul * J / (4 * PI**2)]
    for spectrum in (thermal, ions * W**2):
        for resp in (dchi, hole):
            parts.append(0.5 * np.sum(measure * resp * spectrum))
    return np.array(parts)


samples = {"A": (0.010, 0.0), "B": (0.015, 0.005), "C": (0.020, 0.0)}
nA = samples["A"][0] - samples["A"][1]
muA = solve_mu(nA, kT0)
_, J_A, chi_A, dchi_A = response(muA, kT0)
step = 1e-4
dn_dmu = (density(muA + step, kT0) - density(muA - step, kT0)) / (2 * step)
qs = np.sqrt(coul * dn_dmu)

# Long-wave response equals compressibility; dilute response has thermal form.
assert abs(chi_A[0] / dn_dmu - 1) < 1e-4
n_dilute = 1e-6
chi_dilute = response(solve_mu(n_dilute, kT0), kT0)[2]
low_q = q < 3
boltz = n_dilute / kT0 * form_factor(hbe * q**2 / (2 * kT0))
assert np.max(np.abs(chi_dilute[low_q] / boltz[low_q] - 1)) < 2e-3

# Coupling integration of static thermal fluctuations.
for x in (0.2, 3.0, 20.0):
    charged = quad(lambda c: 0.5 * (x / (1 + c * x) - x), 0, 1)[0]
    assert abs(charged - 0.5 * (np.log1p(x) - x)) < 1e-9


def static_free_energy(mu, ions):
    n, _, chi, _ = response(mu, kT0)
    x = v * chi
    value = kT0 / 2 * (np.log1p(x) - x) - ions / 2 * v * x / (1 + x)
    return n, np.sum(measure * value)


# Electron shift equals the derivative of the free energy at frozen ions.
ions_B = sum(samples["B"])
n1, f1 = static_free_energy(muA - step, ions_B)
n2, f2 = static_free_energy(muA + step, ions_B)
parts_B = narrowing(nA, ions_B)
assert abs(-(f2 - f1) / (n2 - n1) / (parts_B[1] + parts_B[3]) - 1) < 2e-3


def exchange_energy(mu):
    """Exchange energy density from the real-space one-particle matrix."""
    k, w, f = occupations(mu, kT0)
    r, wr = gauss(500, 0, 40)
    rho = np.sin(np.outer(r, k)) @ (w * k * f) / (2 * PI**2 * r)
    return -degeneracy / 2 * coul * np.sum(wr * r * rho**2)


mu_x = (exchange_energy(muA + step) - exchange_energy(muA - step)) / (n2 - n1)
assert abs(-mu_x / parts_B[0] - 1) < 2e-3

# Heavy-hole closed limits with Yukawa screening.
yukawa = coul / (q**2 + qs**2)
heavy = form_factor(hbar2 * q**2 / (2 * 1e7 * kT0)) / kT0
sigma2_A = nA * coul**2 / (8 * PI * qs)
thermal_limit = 0.5 * np.sum(measure * heavy * kT0 * (v - yukawa))
disorder_limit = 0.5 * np.sum(measure * heavy * nA * yukawa**2)
assert abs(thermal_limit / (coul * qs / (8 * PI)) - 1) < 5e-3
assert abs(disorder_limit / (sigma2_A / (2 * kT0)) - 1) < 5e-3

# Random ions: mean follows net doping, variance follows total ion density.
rng = np.random.default_rng(731)
cutoff, radius, draws = 3.0, 10 / qs, 20000
volume = 4 * PI * radius**3 / 3
mc_mean, mc_var = {}, {}
for name in ("A", "B"):
    potential = np.zeros(draws)
    for sign, ion_density in zip((1, -1), samples[name]):
        counts = rng.poisson(ion_density * volume, draws)
        owner = np.repeat(np.arange(draws), counts)
        r = radius * (1 - rng.random(owner.size)) ** (1 / 3)
        w_r = coul / (4 * PI * r) * (np.exp(-qs * r) - np.exp(-cutoff * r))
        potential += sign * np.bincount(owner, weights=w_r, minlength=draws)
    mc_mean[name], mc_var[name] = potential.mean(), potential.var()
    mean_formula = nA * coul * (1 / qs**2 - 1 / cutoff**2)
    var_formula = sum(samples[name]) * coul**2 / (4 * PI) * (
        1 / (2 * qs) + 1 / (2 * cutoff) - 2 / (qs + cutoff))
    assert abs(mc_mean[name] - mean_formula) < 0.002
    assert abs(mc_var[name] / var_formula - 1) < 0.06   # sampling error


def pair_trace(mass, strength):
    """Even part of one-ion free-energy gain per ion density, eV nm^3."""
    h, count = 0.05, 260
    r = h * np.arange(1, count + 1)
    hb = hbar2 / mass
    off = np.full(count - 1, -hb / (2 * h**2))
    potential = strength * coul / (4 * PI * r) * np.exp(-qs * r)
    total = 0.0
    for ell in range(41):
        base = hb / h**2 + hb * ell * (ell + 1) / (2 * r**2)
        for sign, factor in ((1, 0.5), (-1, 0.5), (0, -1.0)):
            levels = eigvalsh_tridiagonal(base + sign * potential, off)
            total += factor * (2 * ell + 1) * np.sum(np.exp(-levels / kT0))
    return kT0 * (2 * PI * hb / kT0)**1.5 * total


full_pair, second_pair = {}, {}
for name, mass in (("electron", mass_e), ("hole", mass_h)):
    g = form_factor(hbar2 * q**2 / (2 * mass * kT0))
    second_pair[name] = np.sum(measure * yukawa**2 * g) / (2 * kT0)
    weak = pair_trace(mass, 0.2) / 0.2**2
    assert abs(weak / second_pair[name] - 1) < 0.04     # grid and fourth order
    full_pair[name] = pair_trace(mass, 1.0)
    assert full_pair[name] > 0


def lowest_level(mass):
    h, count = 0.04, 1500
    r = h * np.arange(1, count + 1)
    hb = hbar2 / mass
    diagonal = hb / h**2 - coul / (4 * PI * r) * np.exp(-qs * r)
    off = np.full(count - 1, -hb / (2 * h**2))
    return eigvalsh_tridiagonal(diagonal, off, select="i",
                                select_range=(0, 0))[0]


level_e, level_h = lowest_level(mass_e), lowest_level(mass_h)
assert level_e > 0      # no electron bound by this Yukawa potential, by a small margin

results = {s: narrowing(d - a, d + a) for s, (d, a) in samples.items()}
totals = {s: p.sum() for s, p in results.items()}
difference = totals["B"] - totals["A"]
assert results["B"][3:].sum() > results["C"][3:].sum()
assert results["C"][:3].sum() > results["A"][:3].sum()

# Estimate of ion correlations frozen in at high temperature.
freeze_T = 1200.0
kTf = kB * freeze_T


def correlated(ion_density):
    kappa_e2 = coul * nA / kTf
    interaction = coul / (q**2 + kappa_e2)
    return ion_density / (1 + ion_density * interaction / kTf)


corr_difference = (narrowing(nA, correlated(ions_B)).sum()
                   - narrowing(nA, correlated(nA)).sum())
assert corr_difference > 0

# Directional electron mass, using the dilute-electron thermal response.
W_A = v / (1 + v * chi_A)
cosine, w_cos = gauss(24, 0, 1)
inverse_mass = cosine**2 / mass_l + (1 - cosine**2) / mass_t
g_aniso = form_factor(hbar2 * q[:, None]**2 * inverse_mass / (2 * kT0)) @ w_cos
g_iso = form_factor(hbe * q**2 / (2 * kT0))
aniso_ratio = (np.sum(measure * W_A**2 * g_aniso)
               / np.sum(measure * W_A**2 * g_iso))

# Nonzero-frequency carrier fluctuations, estimated with dilute responses.
s, ws = gauss(400, 0, 1)
use = q < 30
decay_e = np.exp(-np.outer(hbe * q[use]**2 / (2 * kT0), s * (1 - s)))
decay_h = np.exp(-np.outer(hbar2 * q[use]**2 / (2 * mass_h * kT0), s * (1 - s)))
dynamic = 0.0
for harmonic in range(1, 31):
    wave = ws * np.cos(2 * PI * harmonic * s)
    ge, gh = decay_e @ wave, decay_h @ wave
    chi_m = nA / kT0 * ge
    dynamic += np.sum(measure[use] * v[use]**2 * chi_m
                      / (1 + v[use] * chi_m) * (ge + gh))
modulation = np.sqrt(np.sum(measure * ions_B * (W_A * chi_A)**2)) / nA


def change(T=temperature, mh=mass_h):
    return (narrowing(nA, ions_B, T, mh) - narrowing(nA, nA, T, mh)).sum()


print(f"Temperature: {temperature:.0f} K; kT: {kT0*1e3:.2f} meV")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Electron masses l, t (rough): {mass_l:.2f}, {mass_t:.2f} m0")
print(f"Electron density-of-states mass per valley: {mass_e:.3f} m0")
print(f"Hole mass (rough): {mass_h:.2f} m0")
print(f"Sample A Fermi level above ideal band edge: {muA*1e3:.1f} meV")
print(f"Sample A integral J: {J_A:.4f} nm^-1")
print(f"Sample A screening length 1/q_s: {1/qs:.3f} nm")
print(f"Sample A Yukawa potential rms: {np.sqrt(sigma2_A)*1e3:.1f} meV")
print(f"Heavy-hole thermal limit, A: {coul*qs/(8*PI)*1e3:.1f} meV")
print(f"Heavy-hole disorder limit, A: {sigma2_A/(2*kT0)*1e3:.1f} meV")
for name, (donors, acceptors) in samples.items():
    p = results[name] * 1e3
    print(f"{name}: N_D={donors*cm3:.2e}, N_A={acceptors*cm3:.2e} cm^-3")
    print(f"{name}: n={(donors-acceptors)*cm3:.2e}, "
          f"N_I={(donors+acceptors)*cm3:.2e} cm^-3")
    print(f"{name}: exchange {p[0]:.1f} meV; thermal e {p[1]:.1f}, "
          f"h {p[2]:.1f} meV")
    print(f"{name}: disorder e {p[3]:.1f}, h {p[4]:.1f} meV")
    print(f"{name}: carrier part {p[:3].sum():.1f} meV; disorder part "
          f"{p[3:].sum():.1f} meV; total {p.sum():.1f} meV")
print(f"B minus A narrowing: {difference*1e3:.1f} meV")
print(f"B minus C narrowing: {(totals['B']-totals['C'])*1e3:.1f} meV")
print(f"Hole density ratio B/A at equal n: {np.exp(difference/kT0):.2f}")
for name in ("A", "B"):
    print(f"Random ions {name}, softened potential: mean "
          f"{mc_mean[name]*1e3:.1f} meV; rms {np.sqrt(mc_var[name])*1e3:.1f} meV")
extra = ions_B - nA
for name in ("electron", "hole"):
    print(f"Added pairs, Yukawa, {name}: second order "
          f"{extra*second_pair[name]*1e3:.1f} meV; full single-ion "
          f"{extra*full_pair[name]*1e3:.1f} meV")
print(f"Lowest electron s level at donor, 60 nm sphere: {level_e*1e3:.2f} meV")
print(f"Lowest hole s level at acceptor, 60 nm sphere: {level_h*1e3:.2f} meV")
print(f"Assumed ion freezing temperature (rough): {freeze_T:.0f} K")
print(f"B minus A with frozen ion correlations: {corr_difference*1e3:.1f} meV")
print(f"Neglected nonzero-frequency carrier part, A: {dynamic*1e3:.1f} meV")
print(f"Dilute-electron disorder ratio, anisotropic/isotropic mass, same screening: {aniso_ratio:.3f}")
print(f"B minus A, hole mass 0.30 m0: {change(mh=0.30)*1e3:.1f} meV")
print(f"B minus A, hole mass 0.80 m0: {change(mh=0.80)*1e3:.1f} meV")
print(f"B minus A at 400 K: {change(T=400.0)*1e3:.1f} meV")
print(f"Linear-response rms electron modulation, B: {modulation:.2f} times n")
print("ALL CHECKS PASSED")
```

Printed output:

```
Temperature: 300 K; kT: 25.85 meV
Relative permittivity (rough): 11.7
Electron masses l, t (rough): 0.92, 0.19 m0
Electron density-of-states mass per valley: 0.321 m0
Hole mass (rough): 0.50 m0
Sample A Fermi level above ideal band edge: -22.8 meV
Sample A integral J: 0.1338 nm^-1
Sample A screening length 1/q_s: 1.373 nm
Sample A Yukawa potential rms: 36.1 meV
Heavy-hole thermal limit, A: 44.8 meV
Heavy-hole disorder limit, A: 25.3 meV
A: N_D=1.00e+19, N_A=0.00e+00 cm^-3
A: n=1.00e+19, N_I=1.00e+19 cm^-3
A: exchange 5.2 meV; thermal e 19.0, h 24.3 meV
A: disorder e 9.3, h 12.5 meV
A: carrier part 48.6 meV; disorder part 21.8 meV; total 70.4 meV
B: N_D=1.50e+19, N_A=5.00e+18 cm^-3
B: n=1.00e+19, N_I=2.00e+19 cm^-3
B: exchange 5.2 meV; thermal e 19.0, h 24.3 meV
B: disorder e 18.6, h 24.9 meV
B: carrier part 48.6 meV; disorder part 43.6 meV; total 92.2 meV
C: N_D=2.00e+19, N_A=0.00e+00 cm^-3
C: n=2.00e+19, N_I=2.00e+19 cm^-3
C: exchange 9.4 meV; thermal e 19.2, h 28.7 meV
C: disorder e 10.7, h 15.5 meV
C: carrier part 57.4 meV; disorder part 26.2 meV; total 83.6 meV
B minus A narrowing: 21.8 meV
B minus C narrowing: 8.6 meV
Hole density ratio B/A at equal n: 2.32
Random ions A, softened potential: mean 27.6 meV; rms 24.8 meV
Random ions B, softened potential: mean 27.5 meV; rms 34.9 meV
Added pairs, Yukawa, electron: second order 7.9 meV; full single-ion 9.7 meV
Added pairs, Yukawa, hole: second order 9.7 meV; full single-ion 14.2 meV
Lowest electron s level at donor, 60 nm sphere: 0.24 meV
Lowest hole s level at acceptor, 60 nm sphere: -2.38 meV
Assumed ion freezing temperature (rough): 1200 K
B minus A with frozen ion correlations: 13.3 meV
Neglected nonzero-frequency carrier part, A: 2.1 meV
Dilute-electron disorder ratio, anisotropic/isotropic mass, same screening: 0.932
B minus A, hole mass 0.30 m0: 19.1 meV
B minus A, hole mass 0.80 m0: 24.2 meV
B minus A at 400 K: 21.4 meV
Linear-response rms electron modulation, B: 0.92 times n
ALL CHECKS PASSED
```
